# Why Heating Can Turn a Correlated Metal into an Insulator

Vanadium sesquioxide with about one per cent of chromium can be metallic below room temperature and insulating above it. This looks backwards if one thinks of a semiconductor, where heating frees carriers. Here heating acts on something else: it selects between two phases of the same electrons. In the metal the electrons are delocalized and their spins are bound up in a Fermi sea. In the insulator each vanadium ion keeps its electrons, and its magnetic moment can point in any direction. The insulator costs energy but has more entropy, and temperature decides how much that entropy is worth.

## Two free energies

Compare the phases per magnetic site, at negligible pressure and fixed electron number. The stable phase has the lower free energy $F=E-TS$. Since $dF/dT=-S$,

$$\frac{d(F_I-F_M)}{dT}=-(S_I-S_M),$$

so heating favours the insulator $I$ over the metal $M$ wherever $S_I>S_M$.

**The metal.** At low temperature a Fermi liquid has the entropy of independent quasiparticles, whose density of states $N$ (all spins and orbitals, per site) includes the mass enhancement due to interactions. Take a half-filled band symmetric about the chemical potential, which then stays at $\varepsilon=0$. Its free energy is

$$F=-k_BT\int N(\varepsilon)\ln\!\left(1+e^{-\varepsilon/k_BT}\right)d\varepsilon .$$

For $\varepsilon<0$, write $\ln(1+e^{|\varepsilon|/k_BT})=|\varepsilon|/k_BT+\ln(1+e^{-|\varepsilon|/k_BT})$. The first part gives the ground-state energy. The rest equals the contribution from $\varepsilon>0$. If $N$ is constant over the thermal range, then with $x=\varepsilon/k_BT$

$$F_M-E_M=-2N(k_BT)^2\int_0^\infty\ln(1+e^{-x})\,dx .$$

Expanding the logarithm and integrating term by term gives $1-\tfrac14+\tfrac19-\dots=\pi^2/12$. Hence

$$F_M=E_M-\tfrac12\gamma T^2,\qquad \gamma=\frac{\pi^2k_B^2N}{3},\qquad S_M=\gamma T .$$

**The insulator.** Let each site carry a free spin $S$, with $g=2S+1$ equally likely states. Then

$$F_I=E_I-k_BT\ln g .$$

Here $E_I$ is the energy with random spin directions, not that of a magnetically ordered state. For two electrons on a vanadium ion, Hund's coupling selects $S=1$, so $g=3$ if orbital degeneracy is lifted.

## The transition temperature

Define $\Delta=E_I-E_M>0$ and $s=k_B\ln g$. Equal free energies require

$$\Delta-sT+\tfrac12\gamma T^2=0,\qquad T=\frac{s\pm\sqrt{s^2-2\gamma\Delta}}{\gamma}.$$

The left side of the first equation is $F_I-F_M$. It starts at $\Delta>0$, so the metal is stable at low temperature, and it first becomes negative at the lower root. Multiplying numerator and denominator of that root by $s+\sqrt{s^2-2\gamma\Delta}$ gives

$$T_c=\frac{2\Delta}{s+\sqrt{s^2-2\gamma\Delta}},\qquad 2\gamma\Delta<s^2 .$$

The inequality is the condition for a crossing. If the local ground state were a singlet, $s$ would vanish, the free-energy difference would stay positive, and this model would have no transition.

For small $\gamma$, $T_c\simeq\Delta/s$: the spin entropy alone pays for the energy. A larger $\gamma$ at fixed $\Delta$ raises $T_c$, because the metal also gains entropy.

The entropy jump at the lower root is

$$D=s-\gamma T_c=\sqrt{s^2-2\gamma\Delta},$$

and the latent heat absorbed on heating is $L=T_cD$. As $2\gamma\Delta$ approaches $s^2$, the jump vanishes and $T_c$ approaches $s/\gamma$.

At the upper root the formula returns the system to the metal. That root lies above $s/\gamma$, where the extrapolated Fermi-liquid entropy exceeds the full spin entropy. Quasiparticles may have lost their coherence there, so the model gives no reliable prediction of a return.

## Numbers near room temperature

Take illustrative parameters, not fitted to chromium-doped $\mathrm{V_2O_3}$: $S=1$ and $\gamma=15$ mJ/(mol K²), per mole of vanadium. Choose $\Delta=23.0$ meV, or 2219 J/mol, to place the transition near room temperature. The result illustrates the balance; it does not predict the material's transition.

The spin entropy is $s=9.134$ J/(mol K), and

$$D=\sqrt{9.134^2-2(0.015)(2219)}=4.106\ \mathrm{J/(mol\,K)},$$

$$T_c=\frac{2(2219)}{9.134+4.106}=335\ \mathrm K\quad(62\,^\circ\mathrm C).$$

At this temperature the spin term is worth 31.7 meV. It pays the 23.0 meV energy cost and the metal's thermal term of 8.7 meV. Without the metal's entropy, $T_c$ would be 243 K. The latent heat is 14.3 meV per vanadium, or 1376 J/mol.

The balance is delicate. Differentiating it with respect to $\Delta$ at fixed $\gamma$ and $g$ gives

$$1-D\frac{dT_c}{d\Delta}=0,\qquad \frac{dT_c}{d\Delta}=\frac1D=23.5\ \mathrm{K/meV}.$$

Pressure $p$ adds $p\,\Delta V$ to the insulator's relative cost, where $\Delta V$ is its extra volume per site. With a rough site volume of 25 Å³ and a 1 % expansion, $dT_c/dp=\Delta V/D=37$ K/GPa for small pressures in this two-term balance, at fixed $\gamma$. Compression favours the smaller-volume metal. The boundary measured in chromium-doped $\mathrm{V_2O_3}$ is much steeper, several hundred K/GPa. With the same expansion, 500 K/GPa would mean $D\approx0.3$ J/(mol K), so the real entropy jump and latent heat are roughly ten times smaller than in this example.

A cell of 50 × 50 × 20 nm³ contains $2.0\times10^6$ vanadium sites and absorbs 4.6 fJ of latent heat with the model's entropy jump. Warming its lattice from 300 K to $T_c$ takes at most 7.3 fJ in the harmonic approximation, counting $k_B$ for each of the 7.5 vibrational modes per vanadium. The metal's electrons take about 0.6 fJ more, and heat lost to electrodes is extra. An equilibrium transition does not by itself store a bit: retention needs hysteresis or another metastable state, which two equilibrium free energies do not describe.

## How a small energy difference can arise

Electronic bandwidths are of order 1 eV, yet $\Delta$ above is tens of meV. A one-orbital Hubbard model at half filling shows how interactions can produce such a small difference. It has $S=1/2$ and is not a model of vanadium's orbitals.

Let a band with a constant density of states have width $W$, and let double occupation cost $U$. In the Gutzwiller approximation, the probabilities of an empty, up, down and doubly occupied site change from $1/4$ each to $d$, $1/2-d$, $1/2-d$ and $d$. The corresponding amplitude factors are $2\sqrt d$ for empty or double and $2\sqrt{1/2-d}$ for single occupation.

Removing an up electron takes an up site to an empty one, or a double site to a down one. Each process has uncorrelated weight $1/4$ and acquires the product of one factor of each kind. Dividing by the uncorrelated occupation $1/2$ gives the reduction of one electron operator:

$$r=\frac{2\cdot\frac14\cdot4\sqrt{d(1/2-d)}}{1/2}=4\sqrt{d(1/2-d)} .$$

A hop contains two such operators, on different sites, so the bandwidth is multiplied by $q=r^2=8d(1-2d)$. The uncorrelated band energy is $2\int_{-W/2}^{0}\varepsilon\,d\varepsilon/W=-W/4$. Therefore

$$E(d)=-2Wd(1-2d)+Ud .$$

Setting $dE/dd=-2W+8Wd+U=0$, with $u=U/(2W)$, gives

$$d=\frac{1-u}{4},\qquad E=-4Wd^2=-\frac W4(1-u)^2,\qquad q=1-u^2 .$$

The insulator has $d=0$ and zero energy in this approximation, so $\Delta=(W/4)(1-u)^2$. Band energy and repulsion nearly cancel as $u\to1$.

The narrowed band has $N=2/(qW)$ and hence $\gamma=2\pi^2k_B^2/(3qW)$. Keeping $q$ at its zero-temperature value, the crossing condition becomes

$$\frac{\pi^2}{3}\frac{1-u}{1+u}<(\ln2)^2,\qquad u>0.745 .$$

Close to $u=1$, $k_BT_c\simeq W(1-u)^2/(4\ln2)$, while the quasiparticle bandwidth is $qW\simeq2W(1-u)$. The transition temperature falls faster, so the low-temperature band formula becomes more accurate. For $W=1$ eV, $u=0.80$ gives $\Delta=10$ meV and $T_c=225$ K, with $k_BT_c/(qW)=0.054$. At $u=0.95$, $T_c=11$ K and the ratio is 0.010. Keeping $q$ fixed is safer at this second value. At $u=0.80$ the thermal term itself favours a narrower band and can change $q$ appreciably, so 225 K and the bound $u>0.745$ hold only for frozen $q$ (with the full band integral the bound is about 0.74) and do not establish a transition there.

## When exchange spoils the argument

Free moments require weak magnetic exchange. In the same Hubbard model, a neighbouring singlet pair can make a virtual hop to a doubly occupied site. The matrix element is $\sqrt2\,t$ in magnitude to each of the two doubly occupied sites, or $2t$ to their symmetric combination, and the energy cost is $U$, so for $t\ll U$ the singlet is lowered by $J=4t^2/U$. The triplet cannot make this hop.

For $z$ neighbours, the mean squared band energy is $zt^2$. For the constant density of states it is $W^2/12$, which fixes $zt^2$. A pair with random spins is a singlet one time in four, so virtual hops lower the insulator by about $zJ/8=W^2/(24U)$ per site, or 26 meV for $W=1$ eV and $u=0.80$. The Gutzwiller insulator omits this energy, which exceeds the 10 meV found for $\Delta$. That calculation therefore shows how a near-cancellation can arise, not a reliable value of $\Delta$. In mean field, a spin responds to a small field energy $h$ as $\langle S_z\rangle=S(S+1)h/(3k_BT)$. On an unfrustrated two-sublattice lattice, neighbours supply $h=zJ\langle S_z\rangle$ in magnitude, so order begins at

$$k_BT_N=\frac{zJS(S+1)}3=\frac{W^2}{12U}\qquad(S=1/2).$$

With $W=1$ eV, this is 604 K at $u=0.80$ and 509 K at $u=0.95$, well above the corresponding $T_c$. Mean field overestimates $T_N$: on a simple cubic lattice a random-phase estimate of spin fluctuations lowers these values by a factor of about 1.5, to roughly 400 K and 340 K, still above $T_c$. Magnetic order therefore hides the paramagnetic transition at these couplings in the unfrustrated three-dimensional one-band model. In two dimensions there is no long-range order at finite temperature, and the mean-field value marks only the onset of strong spin correlations. For the entropy mechanism to act at such couplings, the effective exchange must be weaker than in this estimate, for instance through frustration or a different orbital structure.

For the vanadium example, assume $J=4$ meV and $z=4$. The mean-field ordering temperature is then 124 K, below $T_c$. The classical ordering energy, $zJS^2/2=8$ meV, is also less than $\Delta$, so in this estimate order does not make the insulator the ground state.

Exchange still shifts the transition. For $H=J\sum \mathbf S_i\cdot\mathbf S_j$, the average over random spins is zero, and the leading correction to the free energy is $-\langle H^2\rangle/(2k_BT)$. Different bonds do not correlate in this average. One bond contributes $J^2\,3[S(S+1)/3]^2$, and there are $z/2$ bonds per site, so

$$\delta F_I=-\frac{zJ^2S^2(S+1)^2}{12k_BT}.$$

This is −0.74 meV at 335 K. Solving the enlarged balance numerically lowers $T_c$ to about 318 K.

## What the example leaves out

Two other contributions also favour the insulator. Its larger volume softens the lattice: with a Grüneisen parameter of 1.5, a 1 % expansion lowers each phonon frequency by 1.5 %. For 7.5 modes of energy 45 meV, the thermal free energy changes by −1.35 meV at 335 K, giving $T_c\approx309$ K when this effect acts alone. The zero-point change is included in $\Delta$.

Charge excitations across an assumed 0.30 eV gap $E_g$ can be estimated with independent sites. One- and three-electron states each cost $E_g/2$; their 2 + 4 spin states, divided by the triplet's three, give a weight of 2. This places the chemical potential at mid-gap. Shifting it to keep the numbers of one- and three-electron sites equal, as a fixed electron number requires, would change the weight to $2\sqrt{2\cdot4}/3=1.89$ and the term below by only about 0.02 meV, which is neglected here. The term $-k_BT\ln(1+2e^{-E_g/2k_BT})$ is −0.32 meV at 335 K and alone gives $T_c\approx329$ K. Exchange, phonons and charge excitations together give about 292 K. With these rough values, the insulator is already the equilibrium phase at 300 K, but by only about 0.5 meV per vanadium, so small changes in the inputs could reverse this.

Real chromium-doped $\mathrm{V_2O_3}$ is less simple than the model. Its low-temperature phase is an antiferromagnetic insulator, so the metal occupies an intermediate temperature range, whereas the model has a metallic ground state. Its orbitals also matter: a fully free orbital doublet would make $g=6$ and lower the two-term result to 162 K at fixed $\Delta$ and $\gamma$. The Fermi-liquid entropy is another weak point, since it is extrapolated to 335 K. Changing $\gamma$ by −20 % or +20 %, in the two-term balance at fixed $\Delta$ and $g=3$, gives 303 K or 403 K, and above 18.8 mJ/(mol K²) there is no crossing. Low-temperature coefficients measured for metallic $\mathrm{V_2O_3}$ are larger, roughly 30 to 55 mJ/(mol K²) per vanadium. Since $T_c<s/\gamma$, such values limit the two-term transition with $g=3$ to about 300 K at the lower end and 170 K at the upper end, whatever $\Delta$ is, so the linear entropy $\gamma T$ cannot describe the real metal near room temperature. If the metal's entropy at the transition is the smaller one, spin entropy can explain the direction of the transition, but the transition temperature depends on a close balance: in the two-term example an error of 1 meV, about 3 % of the spin term, shifts it by more than 20 K.
